A liquid jet on an isothermal face: stagnation heat transfer at high Prandtl number

An axisymmetric laminar jet strikes a flat face at right angles. Let r be the distance from the jet axis and z the distance from the face. Outside the viscous layer the radial velocity is a r, where the strain rate a has the unit 1/s. The liquid has kinematic viscosity ν, thermal conductivity k, thermal diffusivity α and Prandtl number Pr = ν/α.

The premises hold for every problem below. The flow is steady and incompressible, the properties are constant, and viscous heating is left out of the energy balance. The face has the uniform temperature T_s, and the arriving liquid has the temperature T_j. The outer flow a r extends far beyond the viscous and thermal layers. The heat transfer coefficient h is the wall heat flux into the liquid divided by T_s − T_j.

The goal is h = C k √(a/ν) Pr^(1/3) for high Pr, with the number C derived on the way. At each pause, write down your prediction before you read on.

PROBLEM 1. From the flow equations to one function

Show that the velocities

u = a r f′(η), w = −2 √(aν) f(η), with η = z √(a/ν),

satisfy continuity, and find the equation and boundary conditions for f. Here u is radial, w is along z, and a prime means d/dη.

Solution

Continuity reads (1/r) ∂(r u)/∂r + ∂w/∂z = 0. The first term is 2a f′. The second is −2 √(aν) √(a/ν) f′ = −2a f′. Their sum is zero for any f.

Pause: the radial momentum equation contains a pressure gradient. Can it change across the viscous layer?

It can't. Since w depends on z alone, the z-momentum equation makes ∂p/∂z a function of z alone. Hence ∂p/∂r doesn't depend on z, and its outer value applies down to the face. In the outer flow u = a r, so −(1/ρ) ∂p/∂r = u ∂u/∂r = a² r, where ρ is the density.

Because u is proportional to r, the radial part of the viscous term vanishes. What remains is

u ∂u/∂r + w ∂u/∂z = a² r + ν ∂²u/∂z².

Insert the velocities and divide by a² r:

f′² − 2 f f″ = 1 + f‴,

or

f‴ + 2 f f″ − f′² + 1 = 0.

No slip and no flow through the face give f(0) = 0 and f′(0) = 0. Matching the outer flow gives f′ → 1 as η → ∞.

PROBLEM 2. The wall curvature β

Heat transfer at high Pr will depend on the flow close to the face. Find β = f″(0).

Solution

Pause: differentiate the equation for f once. Which terms cancel?

The derivative of 2 f f″ is 2 f′ f″ + 2 f f‴, and the derivative of −f′² is −2 f′ f″. The products f′ f″ cancel, which leaves

f⁗ = −2 f f‴.

This equation does two jobs. First, the equation of Problem 1 gives f‴(0) = −1, so integration yields

f‴(η) = −exp(−2 ∫₀^η f dη′).

Thus f‴ is negative and f″ decreases. Since f′ has a finite limit, f″ must decrease to zero, and so it is positive at every finite η.

Second, repeated differentiation with the product rule expresses each higher derivative through f, f′, f″ and f‴. With f‴ = f′² − 1 − 2 f f″, the three values f, f′, f″ at one point therefore fix a Taylor polynomial around that point. Keep the derivatives of f up to the eleventh and advance the three values in steps of 1/2 from η = 0 to η = 4.

The starting values are f = 0, f′ = 0 and f″ = b, where b is a trial curvature. The right b gives f′ = 1 at the far end.

Two assumed trial values serve as a bracket:

b = 1.31 gives f′(4) = 0.98975.
b = 1.32 gives f′(4) = 1.0426.

The first lies below 1 and the second above it. Pause: how would you choose the next b?

Draw a straight line through the two results and read off where it reaches 1:

β ≈ b₁ + (b₂ − b₁) (1 − f′₁)/(f′₂ − f′₁) = 1.312,

where the indexes 1 and 2 mark the two runs and f′ is taken at η = 4. A third run that starts from this value returns f′(4) = 1.0000. Its f″(4) is below 1/1000 in magnitude, so the profile has levelled off at the required value.

Near the face the first terms are

f = β η²/2 − η³/6 + …

The fourth and fifth derivatives vanish at η = 0, so the next term is of order η⁶.

PROBLEM 3. Why the radius drops out

Find the temperature field and express h as an integral over f.

Solution

Pause: the face temperature is uniform, and w doesn't depend on r. Which variables must the temperature contain?

Try a temperature that depends on z alone:

T = T_j + (T_s − T_j) θ(η), with θ(0) = 1 and θ → 0 as η → ∞.

Radial convection u ∂T/∂r and radial conduction then vanish. The energy equation becomes w ∂T/∂z = α ∂²T/∂z². Inserting w and η gives

−2a f θ′ = (αa/ν) θ″ = (a/Pr) θ″,

so that

θ″ + 2 Pr f θ′ = 0.

This is a first-order equation for θ′. Its solution is

θ′(η) = −G exp(−2 Pr ∫₀^η f dη′).

The constant G follows from the total drop of θ, which is 1:

1/G = ∫₀^∞ exp(−2 Pr ∫₀^η f dη′) dη.

The wall heat flux is −k ∂T/∂z at z = 0, which equals k (T_s − T_j) √(a/ν) G. Therefore

h = k √(a/ν) G.

G depends on Pr alone, so h has the same value at every r where the outer velocity is a r. The liquid flows outward, but the growing radial speed and the steady inflow toward the face keep the thermal layer equally thick.

PROBLEM 4. The limit of high Prandtl number

Find G as Pr → ∞.

Solution

Pause: at high Pr the exponential falls off close to the face. Which term of f matters there, and which power of Pr sets the thickness?

The leading term is f = β η²/2, so

2 Pr ∫₀^η f dη′ = Pr β η³/3.

This is of order one when η is of order Pr^(−1/3). Use the stretched variable y = Pr^(1/3) η. Then

Pr^(1/3)/G → ∫₀^∞ exp(−β y³/3) dy.

The limit may be taken under the integral, and the shape of f′ shows why. By Problem 2, f′ rises from zero and is concave. Put m = f′(1) > 0.

• For η ≤ 1, concavity gives f′ ≥ m η. Hence 2 Pr ∫₀^η f dη′ ≥ m y³/3, and the integrand lies below the integrable function exp(−m y³/3).
• For η > 1, f′ ≥ m and f ≥ m/2. This part of the integral in y is at most Pr^(1/3) exp(−m Pr/3)/(m Pr), which tends to zero.

To evaluate the limit, substitute s = β y³/3, so that y = (3/β)^(1/3) s^(1/3). Then

∫₀^∞ exp(−β y³/3) dy = (3/β)^(1/3) (1/3) ∫₀^∞ s^(−2/3) e^(−s) ds = (3/β)^(1/3) Γ(4/3).

The last step uses Γ(1/3)/3 = Γ(4/3). Hence

G → C Pr^(1/3), with C = (β/3)^(1/3)/Γ(4/3) = 0.850.

Together with Problem 3 this gives

h = 0.850 k √(a/ν) Pr^(1/3), independent of r.

Pause: what happens to h when the strain rate is raised fourfold? The square root doubles it.

PROBLEM 5. The first correction at finite Pr

The term −η³/6 in f was dropped. Find its effect on h to first order in Pr^(−1/3).

Solution

Pause: does this term raise or lower h? It reduces f near the face, so less cool liquid moves toward the face. Expect a smaller h.

With both terms of f,

2 Pr ∫₀^η f dη′ = β y³/3 − Pr^(−1/3) y⁴/12 + …

Expand the exponential to first order in the small term:

Pr^(1/3)/G = ∫₀^∞ exp(−β y³/3) [1 + Pr^(−1/3) y⁴/12] dy.

The substitution of Problem 4 gives

∫₀^∞ y⁴ exp(−β y³/3) dy = (1/3) (3/β)^(5/3) Γ(5/3).

Divide the correction by the leading integral and call the ratio ε:

ε = Pr^(−1/3) (3/β)^(4/3) Γ(5/3)/(36 Γ(4/3)).

The integral grows by the factor 1 + ε. To first order, h is therefore multiplied by 1 − ε:

h₁ = C k √(a/ν) Pr^(1/3) (1 − ε).

The sign agrees with the prediction, and ε tends to zero as Pr → ∞.

PROBLEM 6. A water jet on a direct-bonded copper substrate

A jet of deionised water strikes the outer copper face of a direct-bonded copper ceramic substrate. Model the water as a liquid with the assumed values k = 0.6 W/(m K), ν = 1 mm²/s and Pr = 7. The strain rate is assumed to be a = 2000 s⁻¹. The copper face is taken as isothermal, 20 K above the arriving liquid. The stagnation zone, where the outer velocity is a r, has a radius of 1 mm.

Find h, the heat flux, and the heat removed in the stagnation zone. Then apply the first correction.

Solution

Pause: which properties of the copper and the ceramic enter h?

None enters, because the face temperature is prescribed. The substrate affects this model through the premise of an isothermal face.

Step 1: the length scale of the flow. The viscous scale is √(ν/a) = 22.4 µm.

Step 2: the leading coefficient. The result of Problem 4 gives

h = C k √(a/ν) Pr^(1/3) = 4.36 W/(cm² K).

Step 3: the thermal scale. The equivalent conduction thickness is k/h = 13.8 µm, which is smaller than the viscous scale.

Step 4: the heat flux. Multiplying h by the temperature difference gives 87.3 W/cm². Pause: how does the flux at the edge of the zone compare with the flux on the axis? Problem 3 makes them equal.

Step 5: the heat removed. With a uniform flux, the zone of radius R passes

Q = π R² h (T_s − T_j) = 2.74 W

to the liquid.

Step 6: the correction. At the assumed Pr, Problem 5 gives ε = 4.4 percent. The corrected coefficient is

h₁ = 4.17 W/(cm² K),

and the corrected heat is 2.62 W.

These values belong to the model liquid and the assumed strain rate. For another jet of high Prandtl number under the same premises, insert its k, ν, Pr and a into

h = 0.850 k √(a/ν) Pr^(1/3),

and use ε to find the first correction at its Prandtl number.